# Safe ray marching with signed distance in a coated trench: test program

```python
# Result under test: along a straight ray, steps equal to the distance to the
# nearest solid never pass the first hit and converge to it; stored functions
# that exceed the distance need a slope factor or an interpolation margin.
# Geometry (nm): long trench, |x| < WIDTH/2, floor at y = -DEPTH, top at y = 0,
# film lobes (cylinders of radius R) centred on the two upper corners.
# EPS: distance at which a march stops; OFFSET: start height above a surface.
# V: direct flux at a floor point relative to an open flat surface.
import numpy as np
from scipy import constants as const
from scipy.interpolate import RegularGridInterpolator

WIDTH, DEPTH, R = 200.0, 400.0, 40.0
EPS, OFFSET = 1e-3, 1.0
HALF = WIDTH / 2
rng = np.random.default_rng(7)


def distance(p):
    """Distance from gas points to the union of floor, side blocks and lobes."""
    x, y = p[:, 0], p[:, 1]
    above = np.maximum(y, 0)
    right = np.hypot(np.maximum(HALF - x, 0), above)
    left = np.hypot(np.maximum(HALF + x, 0), above)
    lobes = np.minimum(np.hypot(x - HALF, y), np.hypot(x + HALF, y)) - R
    return np.minimum.reduce([y + DEPTH, right, left, lobes])


def march(dist, start, direction, eps=EPS):
    """Return ray parameter, hit flag and number of distance evaluations."""
    n = len(start)
    t, hit, evals = np.zeros(n), np.zeros(n, bool), np.zeros(n, int)
    active = np.arange(n)
    for _ in range(20000):
        pos = start[active] + t[active, None] * direction[active]
        gap = dist(pos)
        evals[active] += 1
        gone = (pos[:, 1] > R) & (direction[active, 1] >= 0)
        gone |= np.abs(pos[:, 0]) > 1000
        stop = (gap < eps) & ~gone
        hit[active[stop]] = True
        go = ~(stop | gone)
        t[active[go]] += gap[go]
        active = active[go]
        if active.size == 0:
            return t, hit, evals
    raise RuntimeError("march did not finish")


def first_hit(start, u):
    """First intersection from line equations, without any distance function."""
    best = np.full(len(start), np.inf)
    with np.errstate(divide="ignore", invalid="ignore"):
        t = (-DEPTH - start[:, 1]) / u[:, 1]
        ok = (u[:, 1] < 0) & (np.abs(start[:, 0] + t * u[:, 0]) <= HALF)
        best = np.where(ok, np.minimum(best, t), best)
        t = -start[:, 1] / u[:, 1]
        ok = (u[:, 1] < 0) & (t > 0)
        ok &= np.abs(start[:, 0] + t * u[:, 0]) >= HALF
        best = np.where(ok, np.minimum(best, t), best)
        for side in (-1, 1):
            t = (side * HALF - start[:, 0]) / u[:, 0]
            y = start[:, 1] + t * u[:, 1]
            ok = (t > 0) & (y <= 0) & (y >= -DEPTH)
            best = np.where(ok, np.minimum(best, t), best)
            rel = start - np.array([side * HALF, 0.0])
            b = np.sum(rel * u, axis=1)
            disc = b**2 - np.sum(rel**2, axis=1) + R**2
            t = -b - np.sqrt(np.maximum(disc, 0))
            ok = (disc >= 0) & (t > 0)
            best = np.where(ok, np.minimum(best, t), best)
    return best


def edge_angle(dx, radius=R):
    """Angle from vertical of the tangent to a lobe at horizontal offset dx."""
    height = DEPTH - OFFSET
    return np.arctan2(dx, height) - np.arcsin(radius / np.hypot(dx, height))


def flux_formula(x, radius=R):
    return 0.5 * (np.sin(edge_angle(HALF - x, radius))
                  + np.sin(edge_angle(HALF + x, radius)))


# --- distance formula against a brute-force search over surface points
s = np.arange(-300, 300.1, 0.25)
wall = np.arange(-DEPTH, 0.1, 0.25)
ang = np.linspace(0, 2 * np.pi, 2000)
cloud = [np.c_[s[abs(s) <= HALF], np.full(np.sum(abs(s) <= HALF), -DEPTH)],
         np.c_[s[abs(s) >= HALF], np.zeros(np.sum(abs(s) >= HALF))]]
for side in (-1, 1):
    cloud.append(np.c_[np.full(len(wall), side * HALF), wall])
    cloud.append(np.c_[side * HALF + R * np.cos(ang), R * np.sin(ang)])
cloud = np.vstack(cloud)
pts = np.c_[rng.uniform(-200, 200, 600), rng.uniform(-DEPTH, 100, 600)]
pts = pts[distance(pts) > 1]
brute = np.array([np.min(np.hypot(*(cloud - p).T)) for p in pts])
excess = brute - distance(pts)
assert len(pts) > 100 and excess.min() > -1e-9 and excess.max() < 0.01

# --- fan of rays from the floor centre, equal steps in sin(angle)
NRAY = 4000
sines = -1 + (np.arange(NRAY) + 0.5) * 2 / NRAY
fan = np.c_[sines, np.sqrt(1 - sines**2)]
start = np.tile([0.0, -DEPTH + OFFSET], (NRAY, 1))
t_march, hit, evals = march(distance, start, fan)
t_true = first_hit(start, fan)
solid = np.isfinite(t_true)
lag = t_true[solid] - t_march[solid]
lag_bound = np.sqrt(2 * R * EPS + EPS**2)
assert np.all(hit[solid]) and lag.min() > -1e-9 and lag.max() <= lag_bound + 1e-9
v_fan, v_formula = np.mean(~hit), flux_formula(0.0)
assert abs(v_fan - v_formula) < 5e-4
start_off = start + np.array([50.0, 0.0])
v_off = np.mean(~march(distance, start_off, fan)[1])
assert abs(v_off - flux_formula(50.0)) < 5e-4
v_bare = HALF / np.hypot(HALF, DEPTH - OFFSET)
length = np.minimum(t_true, (R - start[:, 1]) / fan[:, 1])
assert evals.mean() < length.mean()

# --- a start exactly on the surface stalls
stalled = march(distance, np.array([[0.0, -DEPTH]]), np.array([[0.0, 1.0]]))
assert stalled[0][0] == 0 and stalled[1][0]

# --- edge of visibility by bisection lies between two tangents
edges = {}
for eps in (EPS, 0.5):
    low, high = 0.0, 0.5
    for _ in range(45):
        mid = 0.5 * (low + high)
        ray = np.array([[np.sin(mid), np.cos(mid)]])
        if march(distance, start[:1], ray, eps)[1][0]:
            high = mid
        else:
            low = mid
    edges[eps] = low
    assert edge_angle(HALF, R + eps) - 1e-9 <= low <= edge_angle(HALF) + 1e-9

# --- fixed steps let some rays through a lobe
FIXED = 40.0
caught = np.zeros(NRAY, bool)
for k in range(1, 41):
    caught |= distance(start + FIXED * k * fan) <= 0
tunnelled = int(np.sum(solid & ~caught))
assert tunnelled > 0

# --- convergence rate on a curved surface, and step counts on a plane
impact = 0.9 * R
hit_at = 150 - np.sqrt(R**2 - impact**2)
t, gaps = 0.0, []
for _ in range(26):
    gaps.append(hit_at - t)
    t += np.hypot(t - 150, impact) - R
rate_seen = gaps[-1] / gaps[-2]
rate_formula = 1 - np.sqrt(1 - (impact / R)**2)
assert abs(rate_seen - rate_formula) < 1e-3
plane_steps = {}
for degrees in (60, 85):
    cosine, height, count = np.cos(np.radians(degrees)), 100.0, 0
    while height >= EPS:
        height -= height * cosine
        count += 1
    plane_steps[degrees] = count
    assert count == np.ceil(np.log(EPS / 100) / np.log(1 - cosine))

# --- near misses of one lobe
miss = {}
for ratio, tol in ((1e-4, 0.03), (1e-6, 0.01)):
    q, pos, count = ratio * R, -200.0, 0
    while pos < 200:
        pos += np.hypot(pos, R + q) - R
        count += 1
    miss[ratio] = (q, count, np.pi * np.sqrt(2 * R / q))
    assert abs(count / miss[ratio][2] - 1) < tol and count <= 400 / q + 1

# --- a level-set function that is not a distance
RHO = 100.0


def algebraic(x, y):
    return (x**2 + y**2 - R**2) / (2 * R)


rho = np.linspace(1, RHO, 500)
slope = np.max((algebraic(rho + 1e-4, 0) - algebraic(rho - 1e-4, 0)) / 2e-4)
assert abs(slope - RHO / R) < 1e-5
raw_step, true_gap = algebraic(RHO, 0), RHO - R
assert raw_step > true_gap
b = np.linspace(-0.9 * R, 0.9 * R, 101)
x_start = -np.sqrt(RHO**2 - b**2)
t_hit = -np.sqrt(R**2 - b**2) - x_start
t = np.zeros_like(b)
for _ in range(400):
    t += algebraic(x_start + t, b) / (RHO / R)
    assert np.all(t <= t_hit + 1e-9)
assert np.max(t_hit - t) < 1e-8

# --- interpolated grid values: size of the error, then marches on the grid
H_GRID = 5.0
margin = H_GRID / np.sqrt(2)
BUMP = 1.0
axis = np.array([0.0, H_GRID])
gx, gy = np.meshgrid(axis, axis, indexing="ij")
centre = H_GRID / 2
cell = RegularGridInterpolator(
    (axis, axis), np.hypot(gx - centre, gy - centre) - BUMP)
frac = np.vstack([rng.random((20000, 2)), [[0.5, 0.5]]])
p = frac * H_GRID
cell_error = cell(p) - (np.hypot(*(p - centre).T) - BUMP)
local_bound = H_GRID * np.sqrt(np.sum(frac * (1 - frac), axis=1))
assert np.all(np.abs(cell_error) <= local_bound + 1e-9)
assert abs(cell_error.max() - margin) < 1e-9
bump_seen = cell(p).min()
assert bump_seen > 0 and bump_seen - margin < 0

xs = np.arange(-300, 300.1, H_GRID)
ys = np.arange(-DEPTH - 10, 110.1, H_GRID)
gx, gy = np.meshgrid(xs, ys, indexing="ij")
nodes = distance(np.c_[gx.ravel(), gy.ravel()]).reshape(gx.shape)
grid = RegularGridInterpolator((xs, ys), nodes)
NDOWN = 3000
tilt = rng.uniform(-1.2, 1.2, NDOWN)
down = np.c_[np.sin(tilt), -np.cos(tilt)]
top = np.c_[rng.uniform(-80, 80, NDOWN), np.full(NDOWN, 60.0)]
t_down = first_hit(top, down)
t_safe = march(lambda q: grid(q) - margin, top, down)[0]
t_raw = march(grid, top, down)[0]
assert np.all(np.isfinite(t_down)) and np.all(t_safe <= t_down + 1e-9)
left_over = distance(top + t_safe[:, None] * down).max()
assert left_over <= 2 * margin + EPS
past = t_raw - t_down
n_past = int(np.sum(past > 1e-6))
assert n_past > 0

# --- three-dimensional angular sums for the cosine source and a peaked source
phi = edge_angle(HALF)
v_peaked = 2 / np.pi * (phi + np.sin(phi) * np.cos(phi))
theta = (np.arange(800) + 0.5) * np.pi / 1600
azim = (np.arange(1600) + 0.5) * np.pi / 800
seen = np.abs(np.outer(np.tan(theta), np.cos(azim))) < np.tan(phi)
for power, formula in ((1, v_formula), (2, v_peaked)):
    weight = np.cos(theta)**power * np.sin(theta)
    v_3d = np.sum(weight * seen.mean(axis=1)) / np.sum(weight)
    assert abs(v_3d - formula) < 1e-3

# --- re-emission of atoms that do not stick, followed backwards from the floor
STICK, NPATH = 0.95, 40000
pos = np.tile([0.0, -DEPTH + OFFSET], (NPATH, 1))
normal = np.tile([0.0, 1.0], (NPATH, 1))
extra = 0.0
for bounce in range(5):
    sn = rng.uniform(-1, 1, len(pos))[:, None]
    tangent = np.c_[normal[:, 1], -normal[:, 0]]
    u = np.sqrt(1 - sn**2) * normal + sn * tangent
    t, struck, _ = march(distance, pos, u)
    if bounce == 0:
        assert abs(np.mean(~struck) - v_formula) < 0.01
    else:
        extra += (1 - STICK)**bounce * np.sum(~struck) / NPATH
    pos = (pos + t[:, None] * u)[struck]
    grad = np.zeros_like(pos)
    for j in range(2):
        shift = np.zeros(2)
        shift[j] = 1e-4
        grad[:, j] = distance(pos + shift) - distance(pos - shift)
    normal = grad / np.hypot(grad[:, 0], grad[:, 1])[:, None]
    pos = pos + OFFSET * normal
extra_bound = (1 - STICK) * (1 - v_formula)
assert 0 < extra <= extra_bound

# --- gas collisions and film growth during flight (rough process values)
P_MTORR, TEMP, DIAM_NM, GROWTH = 3.0, 300.0, 0.4, 0.5
M_ER, M_AR = 167.26, 39.95
density = P_MTORR * 1e-3 * const.torr / (const.k * TEMP)
free_path = 1 / (density * np.pi * (DIAM_NM * 1e-9)**2 * np.sqrt(1 + M_ER / M_AR))
path_nm = length[~solid].max()
collide = 1 - np.exp(-path_nm * 1e-9 / free_path)
speed = np.sqrt(8 * const.k * TEMP / (np.pi * M_ER * const.atomic_mass))
flight = path_nm * 1e-9 / speed
assert collide < 1e-3 and GROWTH * flight < 1e-6
v_rough = flux_formula(0.0, R + 2)

print(f"trench width, depth, lobe radius: {WIDTH:.0f}, {DEPTH:.0f}, {R:.0f} nm")
print(f"stopping distance, start offset: {EPS:.3f}, {OFFSET:.1f} nm")
print(f"rays in fan: {NRAY}")
print(f"floor-centre flux V, marched fan: {v_fan:.4f}")
print(f"floor-centre flux V, tangent formula: {v_formula:.4f}")
print(f"same without lobes: {v_bare:.4f}")
print(f"V at x = 50 nm, fan and formula: {v_off:.4f}, {flux_formula(50.0):.4f}")
print(f"edge angle, tangent formula: {np.degrees(phi):.4f} deg")
print(f"edge angle, march, eps 0.001 nm: {np.degrees(edges[EPS]):.4f} deg")
print(f"edge angle, march, eps 0.5 nm: {np.degrees(edges[0.5]):.4f} deg")
print(f"tangent for radius R + 0.5 nm: {np.degrees(edge_angle(HALF, R+.5)):.4f} deg")
print(f"largest stop before true hit, bound for lobe hits: {lag.max():.4f}, {lag_bound:.4f} nm")
print(f"distance evaluations per ray, mean, max: {evals.mean():.1f}, {evals.max()}")
print(f"mean ray length (= evaluations at 1 nm steps): {length.mean():.1f} nm")
print(f"rays through a lobe at fixed {FIXED:.0f} nm steps: {tunnelled}")
print(f"gap ratio on lobe, impact {impact:.0f} nm: {rate_seen:.4f}")
print(f"gap ratio, 1 - cos(theta): {rate_formula:.4f}")
print(f"plane, 100 nm to eps, steps at 60 deg: {plane_steps[60]}")
print(f"plane, 100 nm to eps, steps at 85 deg: {plane_steps[85]}")
for q, count, estimate in miss.values():
    print(f"near miss by {q:.5f} nm: steps {count}, estimate {estimate:.1f}")
print(f"algebraic level set at rho = {RHO:.0f} nm: raw step {raw_step:.1f} nm")
print(f"true gap there: {true_gap:.1f} nm; largest slope L: {slope:.3f}")
print(f"safe step there: {raw_step / slope:.1f} nm")
print(f"grid spacing, margin: {H_GRID:.1f}, {margin:.3f} nm")
print(f"bump radius {BUMP:.1f} nm: smallest interpolated value {bump_seen:.3f} nm")
print(f"grid rays: {NDOWN}; past the surface without margin: {n_past}")
print(f"largest overshoot without margin in this sample: {past.max():.3f} nm")
print(f"largest t - t* with margin: {(t_safe - t_down).max():.3f} nm")
print(f"largest distance left at stop with margin: {left_over:.3f} nm")
print(f"bound on distance left: {2 * margin + EPS:.3f} nm")
print(f"Ar pressure, temperature (rough): {P_MTORR:.0f} mTorr, {TEMP:.0f} K")
print(f"Er-Ar collision diameter (rough): {DIAM_NM:.1f} nm")
print(f"Er mean free path in Ar: {free_path * 1e3:.1f} mm")
print(f"longest escaping ray in cross-section: {path_nm:.1f} nm; collision chance {collide:.1e}")
print(f"thermal Er speed: {speed:.0f} m/s; flight time {flight * 1e9:.2f} ns")
print(f"growth rate (rough): {GROWTH:.1f} nm/s; in flight {GROWTH*flight:.1e} nm")
print(f"sticking (rough): {STICK:.2f}; added flux by re-emission: {extra:.4f}")
print(f"bound on added flux: {extra_bound:.4f}")
print(f"re-emission relative to V: {100 * extra / v_formula:.1f} %")
print(f"V for source peaked by one more cosine: {v_peaked:.4f}")
print(f"change from peaked source: {100 * (v_peaked / v_formula - 1):.1f} %")
print(f"V for lobes 2 nm larger: {v_rough:.4f}")
print(f"change from larger lobes: {100 * (v_rough / v_formula - 1):.1f} %")
print("done: every assertion held")
```

It prints:

```
trench width, depth, lobe radius: 200, 400, 40 nm
stopping distance, start offset: 0.001, 1.0 nm
rays in fan: 4000
floor-centre flux V, marched fan: 0.1475
floor-centre flux V, tangent formula: 0.1476
same without lobes: 0.2431
V at x = 50 nm, fan and formula: 0.1437, 0.1438
edge angle, tangent formula: 8.4896 deg
edge angle, march, eps 0.001 nm: 8.4895 deg
edge angle, march, eps 0.5 nm: 8.4196 deg
tangent for radius R + 0.5 nm: 8.4196 deg
largest stop before true hit, bound for lobe hits: 0.0191, 0.2828 nm
distance evaluations per ray, mean, max: 21.5, 112
mean ray length (= evaluations at 1 nm steps): 242.2 nm
rays through a lobe at fixed 40 nm steps: 12
gap ratio on lobe, impact 36 nm: 0.5641
gap ratio, 1 - cos(theta): 0.5641
plane, 100 nm to eps, steps at 60 deg: 17
plane, 100 nm to eps, steps at 85 deg: 127
near miss by 0.00400 nm: steps 446, estimate 444.3
near miss by 0.00004 nm: steps 4444, estimate 4442.9
algebraic level set at rho = 100 nm: raw step 105.0 nm
true gap there: 60.0 nm; largest slope L: 2.500
safe step there: 42.0 nm
grid spacing, margin: 5.0, 3.536 nm
bump radius 1.0 nm: smallest interpolated value 2.536 nm
grid rays: 3000; past the surface without margin: 1542
largest overshoot without margin in this sample: 1.785 nm
largest t - t* with margin: -3.465 nm
largest distance left at stop with margin: 3.933 nm
bound on distance left: 7.072 nm
Ar pressure, temperature (rough): 3 mTorr, 300 K
Er-Ar collision diameter (rough): 0.4 nm
Er mean free path in Ar: 9.0 mm
longest escaping ray in cross-section: 443.8 nm; collision chance 4.9e-05
thermal Er speed: 195 m/s; flight time 2.28 ns
growth rate (rough): 0.5 nm/s; in flight 1.1e-09 nm
sticking (rough): 0.95; added flux by re-emission: 0.0031
bound on added flux: 0.0426
re-emission relative to V: 2.1 %
V for source peaked by one more cosine: 0.1873
change from peaked source: 26.9 %
V for lobes 2 nm larger: 0.1428
change from larger lobes: -3.3 %
done: every assertion held
```
